# Commensurate Metal-Semiconductor Cells by Area and Strain: Al(111) on Si(111)

## An area match that fails

Nine surface cells of Al(111) cover almost the same area as five surface cells of Si(111): shrinking the aluminium uniformly by 0.048 percent in length would make the areas equal. Yet the least strained way found of laying a nine-cell Al supercell on a five-cell Si supercell distorts the aluminium by 18.6 percent. Sixteen Al cells on nine Si cells agree less well in area, but there a strain of 0.574 percent is enough. A search for interface cells must therefore compare shapes as well as areas, and it must do so without overlooking a supercell.

A periodic calculation of a metal contact needs one cell that repeats both crystals. Their lattice constants are generally incommensurate, so one crystal is strained. Here the film, aluminium, takes all the strain and the silicon substrate keeps its own lattice. The surfaces are flat and unreconstructed, and any rotation of the film about the normal is allowed.

## The two lattices and the strain

A (111) plane of an fcc or diamond crystal with cubic constant \(a\) has a hexagonal lattice of constant \(s=a/\sqrt2\) and cell area \(\sqrt3\,s^2/2\). For silicon \(a=5.4310\) angstrom, and for aluminium the rough value 4.05 angstrom is used. Hence \(s_{\rm Si}=3.8403\) angstrom, \(s_{\rm Al}=2.8638\) angstrom, and the ratio of the cell areas is
\[
g=\frac{s_{\rm Si}^2}{s_{\rm Al}^2}=1.7983 .
\]

Let the columns of \(A\) and \(B\) be primitive vectors of film and substrate. Integer matrices \(N\) and \(M\), with determinants \(n,m>0\), define supercells \(AN\) and \(BM\) that contain \(n\) and \(m\) primitive cells. The map that carries the film supercell onto the substrate supercell satisfies \(F\,AN=BM\), so
\[
F=BM(AN)^{-1},\qquad \det F=\frac{m|B|}{n|A|},
\]
where \(|A|\) and \(|B|\) are the primitive areas. For the present pair \(\det F=gm/n\).

The strain must not count the rotation contained in \(F\). Write a plane vector as a complex number \(z=x+iy\). Every real linear map then has the form \(Fz=\alpha z+\beta\bar z\). Setting \(z=1\) and \(z=i\) gives the two columns of \(F\):
\[
F_{11}+iF_{21}=\alpha+\beta,\qquad F_{12}+iF_{22}=i(\alpha-\beta).
\]
Dividing the second equation by \(i\) gives \(\alpha-\beta=F_{22}-iF_{12}\). Half the sum and half the difference are
\[
\alpha=\tfrac12[F_{11}+F_{22}+i(F_{21}-F_{12})],
\]
\[
\beta=\tfrac12[F_{11}-F_{22}+i(F_{21}+F_{12})].
\]
As \(z\) runs round the unit circle, the relative phase of \(\alpha z\) and \(\beta\bar z\) takes every value. The length \(|Fz|\) therefore runs between the principal stretches
\[
\lambda_1=|\alpha|+|\beta|,\qquad \lambda_2=|\alpha|-|\beta| .
\]
The second is positive because \(\det F=|\alpha|^2-|\beta|^2>0\). Turning the result back by the angle \(\arg\alpha\) makes \(\alpha\) real and positive, which means \(F_{21}=F_{12}\). What remains is a pure symmetric stretch, so \(\arg\alpha\) is the twist. The score of a match is
\[
e=\max(|\lambda_1-1|,|\lambda_2-1|),
\]
and a match is accepted at tolerance \(\eta\), with \(0<\eta<1\), if \(e\le\eta\). Strain is thus measured relative to unstrained aluminium.

Maps with negative determinant can be left out. A hexagonal lattice has a mirror line, and if the film is first reflected in it, such a map becomes one of positive determinant with the same stretches. For two oblique lattices this argument fails. A negative determinant then describes a film that has been turned over, and it should be searched only if either face of the film may meet the substrate.

## A search that misses nothing

**Film supercells.** Take a sublattice of index \(n\) and use integer coordinates in the primitive basis. Let \((p,0)\) be its shortest nonzero vector along the first axis, and let \(r\) be the smallest positive second coordinate that occurs in it. Some vector \((q,r)\) then belongs to the sublattice, and subtracting multiples of \((p,0)\) brings \(q\) into \(0\le q<p\). Two different values of \(q\) in this range would differ by a sublattice vector on the first axis shorter than \(p\), which is impossible. Every sublattice therefore occurs once in the list
\[
N=\begin{pmatrix}p&q\\0&r\end{pmatrix},\qquad pr=n,\quad 0\le q<p .
\]

**Short vectors.** Let \(f_1,f_2\) be the columns of \(AN\). Gauss reduction subtracts from \(f_2\) the integer multiple of \(f_1\) nearest to \(f_1\cdot f_2/|f_1|^2\). If \(f_2\) is then shorter than \(f_1\), the pair is replaced by \((f_2,-f_1)\) and the step is repeated. The sublattice and the sign of the determinant are unchanged. At the end \(|f_1|\le|f_2|\) and \(|f_1\cdot f_2|\le|f_1|^2/2\), and \(f_1\) is a shortest nonzero vector of the sublattice.

**Substrate vectors.** If \(F\) is acceptable, then every film vector \(f\) obeys
\[
(1-\eta)|f|\le|Ff|\le(1+\eta)|f| .
\]
The images of \(f_1\) and \(f_2\) are substrate lattice vectors, so they lie in two known rings. It suffices to take each vector \(v\) from the first ring and each \(w\) from the second, to form
\[
F=(v\;\;w)\,(f_1\;\;f_2)^{-1},
\]
and to keep the pairs with \(\det F>0\) and \(e\le\eta\). No list of substrate supercells is needed, since \(m\) follows from the integer coordinates of \(v\) and \(w\). The ring condition is necessary but not sufficient, because it does not control the angle between \(v\) and \(w\). The stretches decide.

The number of candidates can be estimated from areas. A ring of radius \(|f|\) and width \(2\eta|f|\) contains on average \(4\pi\eta|f|^2/|B|\) substrate vectors. For a compact cell \(|f|^2\) grows as \(n\), and so does this number. For a needle-shaped cell the long vector has \(|f_2|^2\) of order \(n^2s_{\rm Al}^2\), and this sets how far the list of substrate vectors must reach. The number of pairs is the product of the two ring counts. For a reduced basis \(|f_1||f_2|\) lies within a factor \(2/\sqrt3\) of the cell area, so this product is of order \(n^2\) for every shape, and a needle whose short vector has an empty ring contributes no pairs.

**Truncation error.** The film index has to stop at some \(n_{\max}\). A match that is lost has \(n\ge n_{\max}+1\). Acceptance requires \(\det F=\lambda_1\lambda_2\ge(1-\eta)^2\), so a lost match has
\[
m=\frac{n|A|}{|B|}\det F\ge(1-\eta)^2(n_{\max}+1)\frac{|A|}{|B|} .
\]
Below this value of \(m\) the list is complete. With \(\eta=0.02\) and \(n_{\max}=40\) the bound is \(0.9604\times41/1.7983=21.9\), so all matches on up to 21 silicon cells are found.

**Rounding error.** A match whose strain equals \(\eta\) may be accepted or rejected by the last bit of the arithmetic. The tolerance should be set away from the strain of any cell that matters.

## What the search finds

Sorting the matches found with \(\eta=0.02\) by area, and keeping a cell only if it lowers the best strain so far, leaves two entries up to 21 silicon cells:

| Si cells | Al cells | area (angstrom²) | strain | twist |
|---:|---:|---:|---:|---:|
| 4 | 7 | 51.09 | 1.370 % | 19.11° |
| 9 | 16 | 114.95 | 0.574 % | 0° |

The second is the 4 by 4 Al cell on the 3 by 3 Si cell. Its edges are \(4s_{\rm Al}=11.4551\) angstrom and \(3s_{\rm Si}=11.5209\) angstrom, so
\[
\varepsilon_{4/3}=\frac{3s_{\rm Si}}{4s_{\rm Al}}-1=\frac{11.5209}{11.4551}-1=+0.574\ \% .
\]
The aluminium is stretched. Relative to silicon the same mismatch is \(-0.571\) percent, and either convention rounds to 0.6 percent. The common edge is 1.152 nm.

The first entry is a rotated cell. The film vector \(2a_1+a_2\), with 60 degrees between \(a_1\) and \(a_2\), has squared length \((4+2+1)s_{\rm Al}^2=7s_{\rm Al}^2\). Laid on two silicon constants it gives
\[
\varepsilon_{\sqrt7}=\frac{2s_{\rm Si}}{\sqrt7\,s_{\rm Al}}-1=+1.370\ \% .
\]
The vector makes an angle \(\arccos[5/(2\sqrt7)]=19.11^\circ\) with \(a_1\), which is the twist needed to align it with the silicon axis.

The 4 by 4 on 3 by 3 cell is therefore not the smallest match at every tolerance. It is the smallest for
\[
0.574\ \%\le\eta<1.370\ \% ,
\]
where the limits are rounded values of the two strains. At or just above the upper limit the \(\sqrt7\) cell, with less than half the area, comes first.

## Why no smaller cell does better

Two lower bounds on the strain explain this result without the search.

The first comes from area. Since \(\lambda_1\lambda_2=\det F\) and \(\lambda_1\ge\lambda_2\), we have \(\lambda_1\ge\sqrt{\det F}\ge\lambda_2\). If \(\det F\ge1\), the larger stretch exceeds 1 by at least \(\sqrt{\det F}-1\). If \(\det F<1\), the smaller one falls below 1 by at least \(1-\sqrt{\det F}\). In both cases
\[
e\ge\left|\sqrt{gm/n}-1\right| .
\]
Equality requires equal stretches, that is, supercells of the same shape.

The second comes from shortest vectors. Let \(\ell_f\) and \(\ell_s\) be the shortest lengths in the film and substrate supercell lattices. The image of the shortest film vector is a substrate supercell vector, so \(\ell_s\le\lambda_1\ell_f\). The shortest substrate vector is the image of some film vector of length at least \(\ell_f\), so \(\ell_s\ge\lambda_2\ell_f\). Hence \(\lambda_2\le\ell_s/\ell_f\le\lambda_1\), and
\[
e\ge|\ell_s/\ell_f-1| .
\]

In a hexagonal lattice squared lengths, in units of \(s^2\), are integers \(i^2+ij+j^2\), namely 1, 3, 4, 7, 9 and so on. For a supercell of index \(n\) the reduced basis gives
\[
({\rm area})^2=|f_1|^2|f_2|^2-(f_1\cdot f_2)^2\ge\tfrac34|f_1|^4 .
\]
With area \(n\sqrt3\,s^2/2\) this becomes \(|f_1|^2\le n s^2\).

Now take the silicon index \(m\) from 1 to 8, each with the film indices nearest to \(gm\). The area bound is above 3.8 percent for \(m=1,2,3\). It is 1.370 percent for 7 on 4, 1.598 percent for 13 on 7, and 1.370 percent for 14 on 8, with larger values for their neighbours. Only two pairs have an area bound below 1.370 percent: 9 on 5, with 0.048 percent, and 11 on 6, with 0.961 percent.

For these pairs the shortest squared silicon length can only be 1, 3 or 4, because it does not exceed \(m\). In units of \(s_{\rm Al}^2\) these are 1.798, 5.395 and 7.193. The film offers 1, 3, 4, 7 or 9. The closest ratio is \(7.193/7\), and its square root is 1.0137. This is the \(\sqrt7\) coincidence again, so neither pair can have a strain below 1.370 percent. At \(m=9\) the film index 16 gives an area bound of 0.574 percent, and the 4 by 4 cell attains it because both supercells are hexagonal.

The opening example can be sharpened. The list of supercells for \(m=5\) has six members. Three contain a primitive vector of length \(s_{\rm Si}\), and the other three have a shortest vector of length \(\sqrt3\,s_{\rm Si}\). The value 4 is therefore absent, and the best remaining ratio is \(5.395/7\). Its root is 0.878, so the strain is at least 12 percent. This is a bound. The value 18.6 percent was obtained by listing the reduced supercells of both crystals, joining them by all integer matrices of determinant 1 with entries from \(-2\) to 2, and taking the smallest score. The same enumeration gives 7.75 percent for 11 on 6. In both cases the areas fit and the shapes do not.

## Sensitivity to the lattice constants

Both leading strains have the form \(1+\varepsilon=c\rho\), where \(\rho=s_{\rm Si}/s_{\rm Al}\) and \(c\) is a fixed number. A relative error \(\delta\) in \(\rho\) changes the strain to
\[
\varepsilon'=(1+\varepsilon)(1+\delta)-1=\varepsilon+\delta+\varepsilon\delta .
\]
The strain shifts by almost exactly \(\delta\). Because \(\varepsilon\) is a small difference of nearly equal lengths, this can be a large fraction of it. An assumed error \(\delta=+0.5\) percent turns 0.574 into 1.077 percent. Lattice constants calculated with an approximate density functional can have errors of this size or larger, and those of the two crystals need not cancel. Typical values for Al and Si, roughly 3.99 and 5.40 angstrom in the local density approximation or 4.04 and 5.47 angstrom with a gradient correction, give \(\delta\) near \(+1\) percent. The error can change the selected cell. The hexagonal cell of 13 Al on 7 Si, strained by \(-1.598\) percent here, overtakes the 4 by 4 cell near \(\delta=+0.5\) percent. At \(\delta=+1\) percent the strains are \(-0.61\) and \(+1.58\) percent, so a tolerance of 1 percent selects 13 on 7. A calculation should therefore search with the lattice constants of its own functional. If it uses measured ones, the substrate is strained as well, by an amount that the search does not report.

The rough value 4.05 angstrom has its own rounding uncertainty of 0.005 angstrom, or 0.12 percent. The mismatch is thus known here to about 0.1 percentage point, and further digits describe the chosen inputs. A tolerance of 0.6 percent lies inside this uncertainty and may accept or reject the cell by accident. A tolerance of 1 percent leaves a margin of about 0.4 percentage point on either side.

## Elastic cost

The strain can be turned into an energy by linear elasticity. Let the film have in-plane strain \(\varepsilon\) and a free surface, so that its normal strain \(\zeta\) relaxes. The threefold axis forbids a tilt in the minimum, and the strain tensor is \(\varepsilon(I-\hat n\hat n)+\zeta\hat n\hat n\) with \(\hat n=(1,1,1)/\sqrt3\). In the cubic axes each diagonal element is \(t/3\) with \(t=2\varepsilon+\zeta\), and each off-diagonal element is \(u/3\) with \(u=\zeta-\varepsilon\). The cubic energy density
\[
W=\tfrac12C_{11}\sum_i e_{ii}^2+C_{12}\sum_{i<j}e_{ii}e_{jj}+2C_{44}\sum_{i<j}e_{ij}^2
\]
has three terms in each sum, so with \(K=C_{11}+2C_{12}\)
\[
W=\tfrac16Kt^2+\tfrac23C_{44}u^2 .
\]
Both \(t\) and \(u\) grow with \(\zeta\) at unit rate. Setting \(dW/d\zeta=0\) gives \(Kt+4C_{44}u=0\), or
\[
\zeta=-\frac{2(K-2C_{44})}{K+4C_{44}}\,\varepsilon .
\]
Then \(t=12C_{44}\varepsilon/(K+4C_{44})\) and \(u=-3K\varepsilon/(K+4C_{44})\). Substitution gives
\[
W=\frac{24KC_{44}^2+6K^2C_{44}}{(K+4C_{44})^2}\varepsilon^2=Y\varepsilon^2,\qquad Y=\frac{6KC_{44}}{K+4C_{44}} .
\]

As model inputs of the size found for aluminium, take \(C_{11}=0.67\), \(C_{12}=0.38\) and \(C_{44}=0.175\) eV/angstrom³. They give \(K=1.43\) and \(Y=0.705\) eV/angstrom³, with \(\zeta=-1.01\,\varepsilon\). The atomic volume is \(4.05^3/4=16.6\) angstrom³. The 4 by 4 cell then stores
\[
0.705\times(0.00574)^2\times16.6=0.0004\ {\rm eV}
\]
per Al atom, and the \(\sqrt7\) cell stores 0.0022 eV. The smaller cell has 7 Al and 4 Si atoms per atomic plane instead of 16 and 9, but its elastic energy per Al atom is nearly six times larger. The total elastic energy grows with film thickness and has to be removed from a calculated interface energy, for instance by using equally strained bulk aluminium as the reference.

The strain also changes the metal's electrons. For free electrons of density \(\rho_e\), in atomic units, \(E_F=\tfrac12(3\pi^2\rho_e)^{2/3}\). Three electrons per atom give about 12 eV above the band bottom. The 4 by 4 strain enlarges the volume by about \((2-1.01)\times0.574=0.57\) percent and lowers \(E_F\) by about 0.04 eV. This sets a scale for electronic changes. It is not a shift of the Schottky barrier, which also depends on the interface dipole and the band positions.

## Temperature and real contacts

Aluminium expands more than silicon. With rough constant coefficients \(\alpha_{\rm Al}=23\times10^{-6}\) and \(\alpha_{\rm Si}=2.6\times10^{-6}\) per kelvin, the 4 by 4 mismatch vanishes at a temperature \(\Delta T\) above 295 K for which \(3a_{\rm Si}(1+\alpha_{\rm Si}\Delta T)=4a_{\rm Al}(1+\alpha_{\rm Al}\Delta T)\). Solving for \(\Delta T\),
\[
\Delta T=\frac{3a_{\rm Si}-4a_{\rm Al}}{4a_{\rm Al}\alpha_{\rm Al}-3a_{\rm Si}\alpha_{\rm Si}}\approx280\ {\rm K},
\]
which is a temperature near 580 K. The rounding of \(a_{\rm Al}\) alone makes it uncertain by about 60 K. The real coefficients also grow with temperature: mean values of \(25.5\times10^{-6}\) and \(3.5\times10^{-6}\) per kelvin, for example, would lower it by about 20 K. With the constant coefficients, the strain at a 700 K anneal is \(-0.25\) percent, and the aluminium is compressed. The \(\sqrt7\) strain has meanwhile fallen to \(+0.54\) percent. Coefficients that grow with temperature lower both values by roughly another 0.1 percentage point. With the tolerance held at 0.6 percent, the search at 700 K returns 7 Al cells on 4 Si cells. This strain is closer to the tolerance than the inputs can resolve, but a tolerance of 1 percent shows the change more safely. At 295 K it selects 16 Al cells on 9 Si cells. At 700 K it accepts the 7 on 4 cell, and no smaller one, because the area bound for one to three Si cells is still about 3 percent or more. The smallest cell depends on temperature as well as on tolerance.

The parameters are typical of bulk aluminium and silicon, and 700 K is a realistic contact anneal. Real contacts can violate the assumption of a coherent, uniformly strained film. A thick film can relax through misfit dislocations, which brings its average strain towards zero instead of 0.574 percent. A film relaxed at 700 K that stays attached on cooling would acquire 0.8 to 1 percent tensile strain, depending on the expansion coefficients, if it did not yield. The elastic stress would then be about 1 GPa, so an ordinary aluminium film yields and keeps only part of this strain. A contact can also be polycrystalline, or lie on another surface such as Si(001), where a new search is needed. Clean Si(111) can reconstruct, and a surviving reconstruction replaces the primitive substrate cell by a larger one.

A lattice match leaves the interface itself undetermined. The lateral position of the film, its spacing and any intermixing must be found from total energies. The twist, too, is defined here for the planar lattices, which have sixfold symmetry. The layered crystals have threefold symmetry, so films turned by 0 and 60 degrees have the same strain but different stacking, and both should be calculated.
